# Maxwellian average of the zero-order intervalley phonon absorption rate

## Result

**Theorem.** Electrons occupy equivalent parabolic three-dimensional valleys and have a Maxwellian energy distribution at temperature $T_e$. Each electron can absorb a phonon of fixed energy $\hbar\omega$ and go to any of $Z$ equivalent valleys, with a coupling $D$ that does not depend on wavevector. The absorption rate averaged over the electrons is

$$
\langle W_{\rm abs}\rangle=
\frac{Z D^2m^{3/2}N}{\sqrt2\,\pi^{3/2}\rho\hbar^2\sqrt{kT_e}}\;e^{z}K_1(z),
\qquad z=\frac{\hbar\omega}{2kT_e}.
\tag{1}
$$

Here $\rho$ is the mass density, $m$ the density-of-states mass of one valley, $k$ Boltzmann's constant and $K_1$ the modified Bessel function of the second kind. The phonons have the lattice temperature $T_L$ and the occupation

$$
N=\frac1{e^{\hbar\omega/kT_L}-1}.
$$

If $T_e=T_L=T$, then $\hbar\omega/kT_L=2z$ and

$$
Ne^z=\frac{e^z}{e^{2z}-1}=\frac1{e^z-e^{-z}}=\frac1{2\sinh z},
$$

so that

$$
\langle W_{\rm abs}\rangle=
\frac{Z D^2m^{3/2}}{2\sqrt2\,\pi^{3/2}\rho\hbar^2\sqrt{kT}}\;
\frac{K_1(z)}{\sinh z}.
\tag{2}
$$

SI formulas are used, with $D$ an energy per length. The average counts absorptions per electron and unit time.

## Assumptions

1. The energy $E$ is measured from the common valley minimum. With wavevector components $\kappa_i$ measured from that minimum along the principal axes, $E=\sum_i\hbar^2\kappa_i^2/2m_i$. The density-of-states mass is $m=(m_1m_2m_3)^{1/3}$.
2. All pairs of valleys counted in $Z$ have the same $D$ and $\omega$. The factor $D$ includes the overlap of the Bloch functions. If symmetry forbids this constant term, the coupling starts at a higher order in wavevector and the theorem does not apply.
3. Spin is conserved, final states are empty, and scattering is weak enough for the golden rule with sharp energies.
4. The electron distribution is proportional to $e^{-E/kT_e}$ in each valley. The two temperatures may differ, as they can when a field heats the electrons.

## The rate at fixed energy

**Lemma 1.** An electron of energy $E$ absorbs intervalley phonons at the rate

$$
W_{\rm abs}(E)=\frac{\pi ZD^2N}{\rho\omega}\,g(E+\hbar\omega),
\qquad
g(E)=\frac{m^{3/2}\sqrt E}{\sqrt2\,\pi^2\hbar^3},
\tag{3}
$$

where $g$ is the density of states per volume for one valley and one spin.

**Proof.** In a crystal of volume $V$, the displacement belonging to one phonon mode has the amplitude $\sqrt{\hbar/(2\rho V\omega)}$, multiplied by a plane wave and a phonon annihilation operator, plus the Hermitian conjugate. The coupling energy is $D$ times the displacement. Annihilation in a mode holding $n$ phonons contributes $\sqrt n$ to the matrix element, hence $n$ to its square. The thermal mean of $n$ is $N$, so

$$
|M|^2=\frac{\hbar D^2N}{2\rho V\omega}.
$$

For given initial and final wavevectors, crystal momentum selects one phonon wavevector. Summing over final electron states therefore already includes the sum over phonons. The golden rule gives

$$
W_{\rm abs}(E)=\frac{2\pi}{\hbar}\,Z\,|M|^2
\sum_{\boldsymbol\kappa'}\delta(E'-E-\hbar\omega).
$$

The sum is $Vg(E+\hbar\omega)$, because spin does not change. The volume cancels:

$$
W_{\rm abs}(E)=\frac{2\pi}{\hbar}\,Z\,
\frac{\hbar D^2N}{2\rho V\omega}\,Vg(E+\hbar\omega)
=\frac{\pi ZD^2N}{\rho\omega}\,g(E+\hbar\omega).
$$

To find $g$, note that the surface of energy $E$ is an ellipsoid with semiaxes $\sqrt{2m_iE}/\hbar$. There are $V/(2\pi)^3$ wavevectors per unit volume of wavevector space. The number of states per crystal volume below $E$ is thus

$$
\frac1{8\pi^3}\,\frac{4\pi}{3}\,
\frac{(2E)^{3/2}\sqrt{m_1m_2m_3}}{\hbar^3}
=\frac{2^{3/2}m^{3/2}E^{3/2}}{6\pi^2\hbar^3}.
$$

Its derivative with respect to $E$ is $2^{3/2}m^{3/2}\sqrt E/(4\pi^2\hbar^3)$, which equals the stated $g(E)$ since $2^{3/2}/4=1/\sqrt2$. ∎

Anisotropy enters through the geometric mean of the masses alone. For masses in the ratio $0.2:0.4:0.8$ the geometric mean is $0.4$ and the arithmetic mean is $0.467$. Using the latter would multiply $m^{3/2}$ by $1.26$.

## The thermal integral

**Lemma 2.** For $a>0$, $\beta>0$ and $z=\beta a/2$,

$$
I=\int_0^\infty\sqrt{E(E+a)}\,e^{-\beta E}\,dE
=\frac{a}{2\beta}\,e^zK_1(z).
\tag{4}
$$

**Proof.** The two roots combine if the energy is measured from the midpoint between their zeros. Put

$$
E+\frac a2=\frac a2\cosh t,\qquad dE=\frac a2\sinh t\,dt .
$$

The limits $E=0$ and $E=\infty$ become $t=0$ and $t=\infty$. Moreover,

$$
E(E+a)=\left(E+\frac a2\right)^2-\frac{a^2}{4}
=\frac{a^2}{4}(\cosh^2t-1)=\frac{a^2}{4}\sinh^2t,
$$

and $\beta E=z\cosh t-z$. Therefore

$$
I=\frac{a^2}{4}\,e^z\int_0^\infty\sinh^2t\;e^{-z\cosh t}\,dt.
$$

Now $\sinh t\,e^{-z\cosh t}$ is the derivative of $-e^{-z\cosh t}/z$. Integration by parts gives

$$
\int_0^\infty\sinh^2t\,e^{-z\cosh t}dt
=\left[-\frac{\sinh t}{z}e^{-z\cosh t}\right]_0^\infty
+\frac1z\int_0^\infty\cosh t\,e^{-z\cosh t}dt.
$$

The boundary term vanishes at zero because $\sinh0=0$, and at infinity because of the exponential. The last integral is the standard integral representation

$$
K_1(z)=\int_0^\infty\cosh t\,e^{-z\cosh t}\,dt .
$$

Hence $I=a^2e^zK_1(z)/(4z)$. Inserting $z=\beta a/2$ gives (4). ∎

## Proof of the theorem

The number of electrons per energy interval is proportional to $g(E)e^{-E/kT_e}$, hence to $\sqrt E\,e^{-E/kT_e}$. The normalization integral is

$$
\int_0^\infty\sqrt E\,e^{-E/kT_e}dE
=\Gamma\!\left(\tfrac32\right)(kT_e)^{3/2}
=\frac{\sqrt\pi}{2}(kT_e)^{3/2}.
$$

By Lemma 1 the rate varies with $E$ as $\sqrt{E+\hbar\omega}$. Lemma 2 with $a=\hbar\omega$ and $\beta=1/kT_e$ gives

$$
\begin{aligned}
\left\langle\sqrt{E+\hbar\omega}\right\rangle
&=\frac{2}{\sqrt\pi(kT_e)^{3/2}}\,
\frac{\hbar\omega\,kT_e}{2}\,e^zK_1(z)\\
&=\frac{\hbar\omega}{\sqrt{\pi kT_e}}\,e^zK_1(z)
=2z\sqrt{\frac{kT_e}{\pi}}\,e^zK_1(z).
\end{aligned}
\tag{5}
$$

Insert the second form into the average of (3):

$$
\langle W_{\rm abs}\rangle
=\frac{\pi ZD^2N}{\rho\omega}\,
\frac{m^{3/2}}{\sqrt2\,\pi^2\hbar^3}\,
\frac{\hbar\omega}{\sqrt{\pi kT_e}}\,e^zK_1(z).
$$

The frequency cancels outside $N$ and $z$, one power of $\hbar$ cancels, and the powers of $\pi$ combine to $\pi^{-3/2}$. This is (1). ∎

One square root in $I$ counts initial states and the other counts final states. The Bessel function expresses their thermal overlap when they are displaced by one phonon energy.

## Emission and detailed balance

**Corollary 1.** Under the same assumptions the mean emission rate satisfies

$$
\frac{\langle W_{\rm em}\rangle}{\langle W_{\rm abs}\rangle}
=\exp\!\left(\frac{\hbar\omega}{kT_L}-\frac{\hbar\omega}{kT_e}\right).
\tag{6}
$$

**Proof.** Emission replaces $N$ by $N+1$ and the final energy by $E-\hbar\omega$. It requires $E\ge\hbar\omega$, so the thermal integral is

$$
\int_{\hbar\omega}^{\infty}\sqrt{E(E-\hbar\omega)}\,e^{-E/kT_e}dE.
$$

With $E=E'+\hbar\omega$ this becomes $e^{-\hbar\omega/kT_e}$ times the absorption integral $I$. All other factors except the occupation agree. Since $(N+1)/N=e^{\hbar\omega/kT_L}$, equation (6) follows. ∎

At equal temperatures the two mean rates are equal, although the rates at a given energy generally differ: electrons below $\hbar\omega$ can absorb but cannot emit. For $T_e>T_L$ emission exceeds absorption, and this process removes energy at the mean rate $\hbar\omega(\langle W_{\rm em}\rangle-\langle W_{\rm abs}\rangle)$ per electron.

## Hot and cold limits

**Corollary 2.** The mean root has the limits

$$
\left\langle\sqrt{E+\hbar\omega}\right\rangle=
2\sqrt{\frac{kT_e}{\pi}}\,[1+z+o(z)]
\quad(z\to0),
\tag{7}
$$

$$
\left\langle\sqrt{E+\hbar\omega}\right\rangle=
\sqrt{\hbar\omega}\left[1+\frac{3kT_e}{4\hbar\omega}
+O\!\left(\frac{kT_e}{\hbar\omega}\right)^2\right]
\quad(z\to\infty).
\tag{8}
$$

**Proof.** For the hot limit, put $c=\cosh t$ in the integral for $K_1$ and separate the large-$c$ value of the integrand:

$$
zK_1(z)=z\int_1^\infty\frac{c\,e^{-zc}}{\sqrt{c^2-1}}dc
=e^{-z}+z\int_1^\infty
\left(\frac c{\sqrt{c^2-1}}-1\right)e^{-zc}dc.
$$

The bracket is positive and integrable, with

$$
\int_1^\infty\left(\frac c{\sqrt{c^2-1}}-1\right)dc
=\left[\sqrt{c^2-1}-c\right]_1^\infty=1.
$$

So the last integral tends to one as $z\to0$, and $zK_1(z)=e^{-z}+z+o(z)=1+o(z)$. Multiplication by $e^z$ gives $1+z+o(z)$, and (5) gives (7).

For the cold limit, set $x=E/\hbar\omega$. The second derivative of $\sqrt{1+x}$ lies between $-1/4$ and zero for $x\ge0$, so

$$
1+\frac x2-\frac{x^2}{8}\le\sqrt{1+x}\le1+\frac x2.
$$

The Maxwellian means are $\langle E\rangle=\tfrac32kT_e$ and $\langle E^2\rangle=\tfrac{15}{4}(kT_e)^2$. Averaging the inequalities gives (8). ∎

Two different hot limits follow for the rate. At fixed lattice temperature,

$$
\langle W_{\rm abs}\rangle\simeq
\frac{\sqrt2\,ZD^2m^{3/2}N\sqrt{kT_e}}
{\pi^{3/2}\rho\hbar^3\omega}
\qquad(kT_e\gg\hbar\omega),
$$

which grows as $\sqrt{T_e}$ because the final density of states grows. If lattice and electrons are heated together, $N\simeq kT/\hbar\omega$ supplies another power of temperature, and the rate grows as $T^{3/2}$. In the cold equilibrium limit $N\simeq e^{-\hbar\omega/kT}$, and absorption disappears because few phonons are present:

$$
\langle W_{\rm abs}\rangle\simeq
\frac{\pi ZD^2}{\rho\omega}\,g(\hbar\omega)\,e^{-\hbar\omega/kT}
\qquad(kT\ll\hbar\omega).
$$

## What the average does and does not give

**Remark 1.** The function $\sqrt{E+\hbar\omega}$ is concave in $E$. Its mean is therefore below its value at the mean energy $\tfrac32kT_e$. Evaluating (3) at that one energy overestimates the average.

**Remark 2.** The inverse of $\langle W_{\rm abs}\rangle$ is not the mean of $1/W_{\rm abs}$. The Cauchy–Schwarz inequality gives

$$
1=\left\langle\sqrt{W_{\rm abs}}\,\frac1{\sqrt{W_{\rm abs}}}\right\rangle^2
\le\langle W_{\rm abs}\rangle
\left\langle\frac1{W_{\rm abs}}\right\rangle .
$$

Low-field mobility needs yet another average. Let $T_e=T_L=T$, assume that the scattering can be described by a relaxation time $\tau(E)$, and let a force $F$ act along principal axis $i$. The linear change of the distribution $f_0\propto e^{-E/kT}$ is $-F\tau v_i\,\partial f_0/\partial E=F\tau v_if_0/kT$. The mean of $v_i^2$ over an energy surface is $2E/3m_i$, so the drift velocity is

$$
\frac{F}{kT}\langle v_i^2\tau\rangle
=\frac{F}{m_i}\,\frac{2\langle E\tau\rangle}{3kT}
=\frac{F}{m_i}\,\frac{\langle E\tau\rangle}{\langle E\rangle}.
$$

This contains $\tau$ weighted by energy, whereas (1) contains a rate weighted by particle number. A relaxation time exists for elastic scattering and for scattering that forgets the direction of motion, such as the intervalley process treated here. Polar optical scattering is both inelastic and anisotropic; where it matters, as in GaN, the linearized Boltzmann equation couples the energies $E$ and $E\pm\hbar\omega_{\rm LO}$, with $\hbar\omega_{\rm LO}$ the polar phonon energy, and must be solved instead of inserting a momentum relaxation time.

## Worked example: upper valleys of GaN

The example concerns electrons heated by the field in a GaN channel and transferred to the upper conduction valleys. These are modelled as six equivalent valleys, so $Z=5$. In the wurtzite crystal the five final valleys are not all reached by symmetry-related phonon wavevectors, so one $D$ and one $\hbar\omega$ for all of them is a simplification. The following inputs are rough typical values: $m=0.40$ electron masses, $D=1.0\times10^9$ eV/cm, $\hbar\omega=70$ meV and $\rho=6.1$ g/cm³. The chosen temperatures are $T_L=300$ K and $T_e=1500$ K. Here $T_e$ describes the energies within the upper valleys, not how many electrons reach them. If a central valley 1.5 eV lower, with mass 0.20, had the same temperature, the upper valleys would hold only about $6\,(0.40/0.20)^{3/2}e^{-1.5/0.129}\approx1.5\times10^{-4}$ times as many electrons as the central one.

The electron thermal energy is $kT_e=129.26$ meV. Hence

$$
z=\frac{70.0}{2\times129.26}=0.2708,
\qquad e^zK_1(z)=4.496,
\qquad N=0.07145.
$$

Equation (5) gives the mean root

$$
2\times0.2708\times\sqrt{\frac{0.12926}{\pi}}\times4.496
=0.494\ \text{eV}^{1/2}.
$$

In SI units this is $1.977\times10^{-10}$ J$^{1/2}$. With $m=3.644\times10^{-31}$ kg, the mean final density of states is $2.656\times10^{45}$ J$^{-1}$m$^{-3}$. The coupling is $D=1.602\times10^{-8}$ J/m and the frequency is $\omega=1.0635\times10^{14}$ s$^{-1}$. Equation (3) then gives

$$
\langle W_{\rm abs}\rangle=
\frac{\pi\times5\times(1.602\times10^{-8})^2
\times0.07145\times2.656\times10^{45}}
{6100\times1.0635\times10^{14}}\ \text{s}^{-1}
=1.18\times10^{12}\ \text{s}^{-1}.
$$

The inverse is $0.85$ ps. Using the rate at the mean energy would give a value 4% higher. The emission ratio (6) is $8.72$, so the mean emission rate is $1.03\times10^{13}$ s$^{-1}$. The net energy loss through this process is $0.070\times(10.29-1.18)=0.64$ eV/ps per electron.

With the lattice held at 300 K, equations (1) and (6) give:

| $T_e$ (K) | Absorption ($10^{12}$ s$^{-1}$) | Emission ($10^{12}$ s$^{-1}$) |
|---:|---:|---:|
| 300 | 0.78 | 0.78 |
| 600 | 0.90 | 3.48 |
| 1500 | 1.18 | 10.3 |
| 3000 | 1.53 | 17.5 |

Absorption rises slowly because $N$ is fixed and even a slow electron reaches final states at $\hbar\omega$. Emission rises faster because heating also moves electrons above its threshold.

## The model beside a real channel

The lattice temperature moves the result most among the corrections computed here: at $T_L=400$ K, with $T_e$ fixed, absorption is 2.11 times larger. Nonparabolicity was estimated from $E(1+\alpha E)=\hbar^2\kappa^2/2m$ with a rough $\alpha=0.2$ eV$^{-1}$. This multiplies each density of states by $\sqrt{1+\alpha E}\,(1+2\alpha E)$ at its own energy. Numerical quadrature, with $D$ and $m$ fixed, raises the rate by 19%. Even for $3\times10^{18}$ electrons per cm³ in the six valleys, far more than a common temperature of 1500 K would put there, Fermi statistics and occupied final states lower it by less than 0.1%. Summing over the subbands of a 5 nm hard-wall well, with equal masses in all valleys, raises it by about 5%. The rate varies as $D^2$, so a coupling larger by a factor 1.5 would raise it by a factor 2.25, about as much as heating the lattice to 400 K. A hotter lattice matters more: the factor is 2.75 at $T_L=450$ K and 3.4 at 500 K.

Other processes restrict the use of the Maxwellian and of sharp energies. Unscreened polar optical scattering within a valley was averaged by quadrature of the golden rule. The rough inputs were a 90 meV phonon and relative permittivities 5.3 at high frequency and 9.0 at low frequency. Absorption and emission then have rates of about $4.3\times10^{12}$ and $7.0\times10^{13}$ s$^{-1}$. Their difference removes about 5.9 eV/ps per electron, nine times the intervalley loss found above. Return to one central valley, taken 1.5 eV lower with mass 0.20 and the same $D$ and 70 meV phonon, adds about $3.4\times10^{12}$ s$^{-1}$. This last number is crude, because a parabolic band is a poor description so far above its minimum: giving the central valley the same $\alpha=0.2$ eV$^{-1}$ nearly doubles it, to about $6.6\times10^{12}$ s$^{-1}$.

Together with the intervalley rates, these processes sum to $8.9\times10^{13}$ s$^{-1}$. Multiplication by $\hbar$ gives a mean level width of about 59 meV, or 0.84 of the intervalley phonon energy. The width depends strongly on energy: it averages about 6 meV for electrons below 70 meV, which can emit neither phonon within the upper valleys, and about 80 meV for those above 90 meV. For most of the electrons, energy conservation is therefore not sharp on the scale of one phonon, and assumption 3 is strained for these inputs. The effect on $\langle W_{\rm abs}\rangle$ was not calculated. The value $1.2\times10^{12}$ s$^{-1}$ is a golden-rule estimate for one channel, not the total scattering rate of GaN.

Nor does fast phonon scattering by itself establish a Maxwellian at 1500 K: phonons at 300 K drive the electrons towards 300 K. The field must replace the energy lost to phonons, about 6.5 eV/ps per electron here. A rough balance with a relaxation-time mobility puts the required field at a few tenths of a MV/cm and the drift energy at several tenths of $\tfrac32kT_e$, so the distribution is also displaced along the field. Collisions between electrons can only redistribute energy towards a Maxwellian, while return to the central valley removes electrons from the distribution. If its shape differs, (3) still applies within its own assumptions, but its average must be taken over the actual distribution.
